# Nonadiabatic Hopping Rate of a Small Polaron Between Two Sites: a program that tests the result

```python
# Nonadiabatic small-polaron hopping between two sites (hbar = k_B = 1, Hartree units).
# H_n = eps_n + sum_j w_j b+b + sum_j M_nj (b + b+), transfer integral J.
# Ep_n = sum M_nj^2/w_j, S_j = (M_1j-M_2j)^2/w_j^2, lam = sum S w, M3 = sum S w^3,
# Delta = relaxed energy of site 2 minus site 1, G0 = sum S coth(w/2T),
# A(tau) = sum S cos(w tau)/sinh(w/2T), A_m = sum S w^m/sinh(w/2T).
# Under test: k = J^2 exp(-Delta/2T) int dtau cos(Delta tau)[exp(A-G0) - exp(-G0)],
# saddle form J^2 sqrt(2pi/A_2) exp(-sum S tanh(w/4T)), Marcus limit
# J^2 sqrt(pi/(lam T)) exp(-(lam+Delta)^2/(4 lam T)), with lam/4 = gamma*Ep/2,
# gamma = 1 for purely local distortions.
import numpy as np
from scipy.linalg import expm, eigh
from scipy.special import iv
from scipy.integrate import quad, solve_ivp, simpson
from scipy.optimize import minimize
from scipy.constants import physical_constants as pc

HA_EV = pc['Hartree energy in eV'][0]
HA_K = pc['hartree-kelvin relationship'][0]
AU_T = pc['atomic unit of time'][0]
def lower(n): return np.diag(np.sqrt(np.arange(1.0, n)), 1)

# ---- two shared modes, brute-force diagonalization (dimensionless test case)
n = 26; b = lower(n); eye = np.eye(n)
wt = np.array([1.0, 1.4]); M1 = np.array([0.9, 0.3]); M2 = np.array([-0.2, 0.8])
eps2 = 0.35; bt = 1.5
num = [np.kron(b.T @ b, eye), np.kron(eye, b.T @ b)]
xop = [np.kron(b + b.T, eye), np.kron(eye, b + b.T)]
H1 = sum(wt[j]*num[j] + M1[j]*xop[j] for j in range(2))
H2 = sum(wt[j]*num[j] + M2[j]*xop[j] for j in range(2)) + eps2*np.eye(n*n)
E1, V1 = eigh(H1); E2, V2 = eigh(H2)
assert abs(E1[0] + np.sum(M1**2/wt)) < 1e-9
Dt = eps2 - np.sum(M2**2/wt) + np.sum(M1**2/wt)
assert abs(E2[0] - E1[0] - Dt) < 1e-9
pop = np.exp(-bt*(E1 - E1[0])); pop /= pop.sum()
ov = (V1.T @ V2)**2
St = (M1 - M2)**2/wt**2; nb = 1/np.expm1(bt*wt)
def corr(t):
    return np.exp(-1j*Dt*t + np.sum(St*((nb+1)*np.exp(-1j*wt*t) + nb*np.exp(1j*wt*t) - 2*nb - 1)))
for t in (0.4, 1.3, 3.0, 7.7):
    assert abs((pop*np.exp(1j*E1*t)) @ ov @ np.exp(-1j*E2*t) - corr(t)) < 1e-6
# exact transferred population against second order in J
Jt = 0.01; tf = 3.0; d = n*n
Ef, Vf = eigh(np.block([[H1, -Jt*np.eye(d)], [-Jt*np.eye(d), H2]]))
U21 = (Vf[d:]*np.exp(-1j*Ef*tf)) @ (Vf[:d].T @ V1)
P_exact = np.sum(np.abs(U21)**2*pop)
sg = np.linspace(0, tf, 601)
P_pert = 2*Jt**2*simpson((tf - sg)*np.array([corr(s).real for s in sg]), x=sg)
assert abs(P_exact/P_pert - 1) < 3e-3      # neglected terms are O(J^2 t^2) ~ 1e-3

# ---- single-mode line weights from the displacement operator
NB = 180; bb = lower(NB)
def displacement(S): return expm(np.sqrt(S)*(bb.T - bb))
def thermal(x):
    p = np.exp(-x*np.arange(NB)); return p/p.sum()
D = displacement(3.0); p = thermal(0.8); Wm = p[:, None]*D.T**2
for q in (-4, -1, 0, 2, 7):
    wq = np.exp(-3/np.tanh(0.4) + 0.4*q)*iv(q, 3/np.sinh(0.4))
    assert abs(np.trace(Wm, offset=q)/wq - 1) < 1e-8
assert abs(p @ np.diag(D)/np.exp(-1.5/np.tanh(0.4)) - 1) < 1e-8

# ---- worked example: independent local baths, raised-cosine band
w0, W, Ep, J = 0.002, 0.001, 0.010, 0.0002
Stot = 2*Ep/w0
def Sdens(w): return Stot/W*np.cos(np.pi*(w - w0)/(2*W))**2
xg, wg = np.polynomial.legendre.leggauss(200)
w = w0 + W*xg; S = Sdens(w)*W*wg
lam = S @ w; M3 = S @ w**3
dt = 0.02/w0; tau = dt*np.arange(10001)
COS = np.cos(np.outer(tau, w)); SIN = np.sin(np.outer(tau, w))
def even_integral(f): return 2*dt*(f.sum() - 0.5*(f[0] + f[-1]))
def G0(T): return S @ (1/np.tanh(w/(2*T)))
def Am(T, m): return S @ (w**m/np.sinh(w/(2*T)))
def k_time(T, De=0.0):
    A = COS @ (S/np.sinh(w/(2*T)))
    return J**2*np.exp(-De/(2*T))*even_integral(np.cos(De*tau)*(np.exp(A - G0(T)) - np.exp(-G0(T))))
def k_real(T):
    G = COS @ (S/np.tanh(w/(2*T))) - 1j*(SIN @ S)
    return J**2*even_integral((np.exp(G - G0(T))).real - np.exp(-G0(T)))
def k_saddle(T): return J**2*np.sqrt(2*np.pi/Am(T, 2))*np.exp(-S @ np.tanh(w/(4*T)))
def k_marcus(T, De=0.0): return J**2*np.sqrt(np.pi/(lam*T))*np.exp(-(lam + De)**2/(4*lam*T))
def ln_corr(T): return M3*(1/(192*T**3) + 1/(48*lam*T**2) + 1/(16*lam**2*T))
def E_app(T):
    h = 1e-3/T; f = lambda be: np.log(k_time(1/be)/np.sqrt(be))
    return -(f(1/T + h) - f(1/T - h))/(2*h)
def E_pred(T): return lam/4 - M3*(1/(64*T**2) + 1/(24*lam*T) + 1/(16*lam**2))

# golden-rule sum in the energy domain: convolve numerical Franck-Condon combs
de = w0/40; ks = np.arange(21, 60); wd = ks*de; Sd = Sdens(wd)*de
Ds = [displacement(s) for s in Sd]; L = 3000
def energy_density(T):
    P = np.zeros(2*L + 1); P[L] = 1.0; elastic = 1.0
    for kk, Dj in zip(ks, Ds):
        pj = thermal(kk*de/T); Wj = pj[:, None]*Dj.T**2
        elastic *= (pj @ np.diag(Dj))**2
        new = np.trace(Wj)*P
        for q in range(1, 41):
            s = q*kk
            new[s:] += np.trace(Wj, offset=q)*P[:-s]
            new[:-s] += np.trace(Wj, offset=-q)*P[s:]
        P = new
    P[L] -= elastic
    return P/de          # index L+m: phonons gain energy m*de, so Delta = -m*de
def lz_ratio(al):
    f = lambda u: u*np.exp(-u*u/2)/np.sqrt(2*np.pi)*(-np.expm1(-al/u))
    return 2*(quad(f, 0, 1, points=[al])[0] + quad(f, 1, 12)[0])/al

print(f"inputs: w0 = {w0} Ha, W = {W} Ha, Ep = {Ep} Ha, J = {J} Ha")
print(f"sum S = {S.sum():.4f}, lam = {lam:.6f} Ha, M3 = {M3:.5e} Ha^3")
print(f"Ea = lam/4 = {lam/4:.6f} Ha = {lam/4*HA_EV:.4f} eV")
print(f"two-mode test: P2 exact = {P_exact:.5e}, second order = {P_pert:.5e}")
dens = {}
for T in (0.0005, 0.001, 0.002, 0.004):
    dens[T] = energy_density(T)
    kE = 2*np.pi*J**2*dens[T][L]; kt = k_time(T)
    assert abs(kE/kt - 1) < 1e-3
    al = 2*np.pi*J**2/np.sqrt(2*T*M3)
    print(f"T = {T} Ha = {T*HA_K:.1f} K, w0/T = {w0/T:.2f}")
    print(f"  G0 = {G0(T):.4f}, A_0 = {Am(T,0):.4f}, sum S tanh = {S@np.tanh(w/(4*T)):.4f}, Ea/T = {lam/(4*T):.4f}")
    print(f"  A_2 = {Am(T,2):.4e} Ha^2, 2 lam T = {2*lam*T:.4e} Ha^2, A_4/8A_2^2 = {Am(T,4)/(8*Am(T,2)**2):.5f}")
    print(f"  k time integral = {kt:.4e} a.u. = {kt/AU_T:.4e} 1/s, k energy sum = {kE:.4e} a.u.")
    print(f"  k saddle = {k_saddle(T):.4e} a.u., k Marcus = {k_marcus(T):.4e} a.u.")
    print(f"  k/k_saddle = {kt/k_saddle(T):.4f}, k/k_Marcus = {kt/k_marcus(T):.4f}")
    print(f"  ln(k/k_Marcus) = {np.log(kt/k_marcus(T)):.5f}, leading estimate = {ln_corr(T):.5f}")
    print(f"  E_app = {E_app(T):.6f} Ha, leading estimate = {E_pred(T):.6f} Ha")
    print(f"  J exp(-G0/2) = {J*np.exp(-G0(T)/2):.3e} Ha, alpha = {al:.4f}, LZ flux ratio = {lz_ratio(al):.4f}")
    assert 0.9 < lz_ratio(al) < lz_ratio(al/100) < 1
for T in (0.001, 0.002):
    assert abs(k_real(T)/k_time(T) - 1) < 1e-4
T = 0.002
assert abs(k_time(T)/(k_saddle(T)*(1 + Am(T, 4)/(8*Am(T, 2)**2))) - 1) < 2e-3
for T in (0.004, 0.008):
    assert abs(np.log(k_time(T)/k_marcus(T))/ln_corr(T) - 1) < 0.03
    assert abs(E_app(T) - E_pred(T)) < 3e-3*w0
assert k_time(0.001)/k_marcus(0.001) > 1.3     # Marcus fails when T is below w0
print(f"T = 0.008 Ha: k/k_Marcus = {k_time(0.008)/k_marcus(0.008):.4f}, E_app = {E_app(0.008):.6f} Ha")
T = 0.004
for m in (200, 400):
    De = -m*de; kE = 2*np.pi*J**2*dens[T][L + m]
    assert abs(kE/k_time(T, De) - 1) < 1e-3
    assert abs(dens[T][L - m]/dens[T][L + m]/np.exp(De/T) - 1) < 1e-6
    assert abs(kE/k_marcus(T, De) - 1) < 0.03
    print(f"T = {T} Ha, Delta = {De:.3f} Ha: k = {kE:.4e} a.u., Marcus = {k_marcus(T, De):.4e} a.u.")

# ---- classical sampling of the gap X = U2 - U1 and of its velocity
rng = np.random.default_rng(1); shift = np.sqrt(2*Sd/wd); half = 0.1*np.sqrt(2*lam*T)
hits = 0; tot = 0
for _ in range(4):
    qs = rng.normal(size=(100000, len(wd)))*np.sqrt(T)/wd
    X = 0.5*((qs - shift)**2 - qs**2) @ wd**2
    hits += np.sum(np.abs(X) < half); tot += len(X)
k_mc = 2*np.pi*J**2*hits/(tot*2*half)
assert abs(k_mc/k_marcus(T) - 1) < 0.04        # about 4 standard deviations
vel = rng.normal(size=qs.shape)*np.sqrt(T); h = 1e-3/w0
gap = lambda y: 0.5*((y - shift)**2 - y**2) @ wd**2
v2 = np.mean(((gap(qs + h*vel) - gap(qs - h*vel))/(2*h))**2)
assert abs(v2/(2*T*M3) - 1) < 0.02
print(f"T = {T} Ha: classical sampled k = {k_mc:.3e} a.u., <Xdot^2>/(2 T M3) = {v2/(2*T*M3):.3f}")

# ---- Landau-Zener probability from the Schroedinger equation (sweep rate 1)
Jl = 0.2; Hl = lambda t: np.array([[t/2, -Jl], [-Jl, -t/2]])
sol = solve_ivp(lambda t, y: -1j*(Hl(t) @ y), (-60, 60), eigh(Hl(-60.0))[1][:, 0].astype(complex),
                method='DOP853', rtol=1e-9, atol=1e-11)
P_lz = abs(eigh(Hl(60.0))[1][:, 0] @ sol.y[:, -1])**2
assert abs(P_lz - (1 - np.exp(-2*np.pi*Jl**2))) < 1e-4
print(f"Landau-Zener test (J = {Jl}, rate 1): integrated P = {P_lz:.5f}")

# ---- barrier on a ring: U_n = x.K.x/2 + f x_n, w_q^2 = w0^2 (1 - 2 kappa cos q); energies in w0
N = 12; f = np.sqrt(2*Ep/w0); qv = 2*np.pi*np.arange(N)/N; I = np.eye(N)
for kap in (0.0, 0.2):
    K = I - kap*(np.roll(I, 1, 0) + np.roll(I, -1, 0))
    U = lambda x, s: 0.5*x @ K @ x + f*x[s]
    dU = lambda x, s: K @ x + f*I[s]
    m0 = minimize(U, np.zeros(N), args=(0,), jac=dU, method='BFGS', options={'gtol': 1e-7})
    con = {'type': 'eq', 'fun': lambda x: U(x, 0) - U(x, 1), 'jac': lambda x: dU(x, 0) - dU(x, 1)}
    mc = minimize(U, m0.x, args=(0,), jac=dU, method='SLSQP', constraints=[con],
                  options={'ftol': 1e-13, 'maxiter': 500})
    wq2 = 1 - 2*kap*np.cos(qv)
    Epq = f**2/(2*N)*np.sum(1/wq2); gam = np.sum((1 - np.cos(qv))/wq2)/np.sum(1/wq2)
    assert abs(-m0.fun - Epq) < 1e-6 and abs(mc.fun - m0.fun - gam*Epq/2) < 1e-6
    print(f"ring kappa = {kap}: Ep = {-m0.fun*w0:.6f} Ha, barrier = {(mc.fun-m0.fun)*w0:.6f} Ha, gamma = {gam:.4f}")
print("all assertions hold")
```

Output:

```
inputs: w0 = 0.002 Ha, W = 0.001 Ha, Ep = 0.01 Ha, J = 0.0002 Ha
sum S = 10.0000, lam = 0.020000 Ha, M3 = 8.78415e-08 Ha^3
Ea = lam/4 = 0.005000 Ha = 0.1361 eV
two-mode test: P2 exact = 2.02580e-04, second order = 2.02638e-04
T = 0.0005 Ha = 157.9 K, w0/T = 4.00
  G0 = 10.4911, A_0 = 2.9789, sum S tanh = 7.5122, Ea/T = 10.0000
  A_2 = 1.0726e-05 Ha^2, 2 lam T = 2.0000e-05 Ha^2, A_4/8A_2^2 = 0.04797
  k time integral = 1.8222e-08 a.u. = 7.5334e+08 1/s, k energy sum = 1.8222e-08 a.u.
  k saddle = 1.6727e-08 a.u., k Marcus = 1.0179e-09 a.u.
  k/k_saddle = 1.0894, k/k_Marcus = 17.9026
  ln(k/k_Marcus) = 2.88494, leading estimate = 4.05352
  E_app = 0.002144 Ha, leading estimate = -0.000870 Ha
  J exp(-G0/2) = 1.054e-06 Ha, alpha = 0.0268, LZ flux ratio = 0.9507
T = 0.001 Ha = 315.8 K, w0/T = 2.00
  G0 = 13.4700, A_0 = 8.8783, sum S tanh = 4.5917, Ea/T = 5.0000
  A_2 = 3.3594e-05 Ha^2, 2 lam T = 4.0000e-05 Ha^2, A_4/8A_2^2 = 0.01603
  k time integral = 1.8281e-07 a.u. = 7.5578e+09 1/s, k energy sum = 1.8281e-07 a.u.
  k saddle = 1.7533e-07 a.u., k Marcus = 1.0682e-07 a.u.
  k/k_saddle = 1.0427, k/k_Marcus = 1.7114
  ln(k/k_Marcus) = 0.53734, leading estimate = 0.56273
  E_app = 0.003539 Ha, leading estimate = 0.003431 Ha
  J exp(-G0/2) = 2.377e-07 Ha, alpha = 0.0190, LZ flux ratio = 0.9625
T = 0.002 Ha = 631.6 K, w0/T = 1.00
  G0 = 22.3483, A_0 = 19.9038, sum S tanh = 2.4445, Ea/T = 2.5000
  A_2 = 7.6466e-05 Ha^2, 2 lam T = 8.0000e-05 Ha^2, A_4/8A_2^2 = 0.00714
  k time integral = 1.0023e-06 a.u. = 4.1438e+10 1/s, k energy sum = 1.0023e-06 a.u.
  k saddle = 9.9491e-07 a.u., k Marcus = 9.2017e-07 a.u.
  k/k_saddle = 1.0075, k/k_Marcus = 1.0893
  ln(k/k_Marcus) = 0.08553, leading estimate = 0.08693
  E_app = 0.004566 Ha, leading estimate = 0.004552 Ha
  J exp(-G0/2) = 2.806e-09 Ha, alpha = 0.0134, LZ flux ratio = 0.9717
T = 0.004 Ha = 1263.1 K, w0/T = 0.50
  G0 = 42.2521, A_0 = 41.0092, sum S tanh = 1.2429, Ea/T = 1.2500
  A_2 = 1.5819e-04 Ha^2, 2 lam T = 1.6000e-04 Ha^2, A_4/8A_2^2 = 0.00347
  k time integral = 2.3084e-06 a.u. = 9.5431e+10 1/s, k energy sum = 2.3084e-06 a.u.
  k saddle = 2.3003e-06 a.u., k Marcus = 2.2710e-06 a.u.
  k/k_saddle = 1.0035, k/k_Marcus = 1.0164
  ln(k/k_Marcus) = 0.01631, leading estimate = 0.01630
  E_app = 0.004855 Ha, leading estimate = 0.004855 Ha
  J exp(-G0/2) = 1.337e-13 Ha, alpha = 0.0095, LZ flux ratio = 0.9787
T = 0.008 Ha: k/k_Marcus = 1.0041, E_app = 0.004942 Ha
T = 0.004 Ha, Delta = -0.010 Ha: k = 5.8500e-06 a.u., Marcus = 5.7993e-06 a.u.
T = 0.004 Ha, Delta = -0.020 Ha: k = 7.8617e-06 a.u., Marcus = 7.9267e-06 a.u.
T = 0.004 Ha: classical sampled k = 2.268e-06 a.u., <Xdot^2>/(2 T M3) = 0.993
Landau-Zener test (J = 0.2, rate 1): integrated P = 0.22223
ring kappa = 0.0: Ep = 0.010000 Ha, barrier = 0.005000 Ha, gamma = 1.0000
ring kappa = 0.2: Ep = 0.010911 Ha, barrier = 0.004317 Ha, gamma = 0.7913
all assertions hold
```
